Mean Inverse Participation Ratio of Random Real and Complex Eigenvectors

**Problem**

An electron in a disordered solid is described on N sites by a Hermitian matrix H. A normalized eigenvector has components u_i, with

Σ_i |u_i|² = 1.

Its inverse participation ratio (IPR) is

P = Σ_i |u_i|⁴.

A state on a single site has P = 1. A state with equal weight on M sites has P = M·(1/M)² = 1/M, so 1/P counts the sites that a state occupies.

(a) H is drawn from the Gaussian orthogonal ensemble (GOE): it is real and symmetric, with probability density proportional to exp(−c Tr H²), c > 0. Find the mean of P for any N.

(b) Do the same for the Gaussian unitary ensemble (GUE), where H is complex Hermitian with a density of the same form. This is the class of a system whose time-reversal symmetry is broken, for instance by a magnetic field.

(c) Find how far a single state strays from the mean, and what strong spin-orbit coupling does to it.

(d) Apply the results to a conducting film of an amorphous oxide, and find where they fail.

**First estimate by scaling**

Normalization shares a total weight of 1 among N equivalent sites, so |u_i|² is typically 1/N. Each site contributes about 1/N² to P, and there are N of them:

P ~ N·(1/N²) = 1/N.

The prefactor depends on how unevenly the weight is shared. Since the mean of a square is at least the square of the mean, P ≥ 1/N, with equality for equal weights.

To estimate the prefactor, treat the components as independent Gaussian variables of variance 1/N and ignore the constraint of unit length. A real Gaussian variable x of zero mean has ⟨x⁴⟩ = 3⟨x²⟩², and a complex one with a random phase has ⟨|z|⁴⟩ = 2⟨|z|²⟩². Both are derived below. The estimates are

P_est = 3/N (real), P_est = 2/N (complex).

A real amplitude passes through zero more readily than a complex one, whose two parts must vanish together. Its weight is therefore less even and its IPR larger. The estimate cannot hold for small N: at N = 1 it gives 3 and 2, while P must be 1.

**Exact solution: the distribution of the eigenvector**

Let O be a fixed orthogonal matrix. Under H → OHOᵀ the trace of H² is unchanged, and so is the volume element of the matrix elements, because the map is a rotation in the space of symmetric matrices. H and OHOᵀ are thus equally probable. They have the same eigenvalues, and the eigenvector u of the k-th level becomes Ou.

Levels coincide with probability zero, so u is defined up to its sign, which does not enter P. Its distribution is unchanged by every rotation, and the one normalized distribution on the sphere with this property is the uniform one. This holds for each k, so the mean IPR does not depend on energy. In the GUE, the same argument with unitary matrices gives a uniform distribution on the complex unit sphere.

**Exact solution: the real average**

All sites are equivalent, so

⟨P⟩ = N⟨u₁⁴⟩.

To integrate over the sphere, take a vector g of N independent Gaussian variables with zero mean and unit variance. Its density is proportional to

exp(−Σ_i g_i²/2) = exp(−r²/2), r² = Σ_i g_i².

This depends on the length r alone. Writing g = r u, the direction u is uniform on the sphere and independent of r. The average of g₁⁴ = r⁴u₁⁴ therefore factorizes:

⟨g₁⁴⟩ = ⟨r⁴⟩⟨u₁⁴⟩.

For the left side, use x exp(−x²/2) = −d/dx exp(−x²/2) and integrate by parts:

⟨x^m⟩ = (m−1)⟨x^(m−2)⟩.

With ⟨1⟩ = 1 this gives ⟨x²⟩ = 1, ⟨x⁴⟩ = 3·1 = 3, ⟨x⁶⟩ = 5·3 = 15 and ⟨x⁸⟩ = 7·15 = 105.

The radial density is r^(N−1) exp(−r²/2), where the power is the area of a sphere of radius r. Integrating by parts in the same way,

∫ r^(N+k+1) e^(−r²/2) dr = (N+k) ∫ r^(N+k−1) e^(−r²/2) dr,

so that

⟨r^(k+2)⟩ = (N+k)⟨r^k⟩.

Setting k = 0 and then k = 2 gives ⟨r²⟩ = N and ⟨r⁴⟩ = N(N+2). Hence

⟨u₁⁴⟩ = 3/[N(N+2)],

and multiplication by N yields

⟨P⟩ = 3/(N+2) (GOE).

The integral can also be done directly on the sphere. For N ≥ 2 let u₁ = cos θ. The remaining components form a sphere of radius sin θ, so the weight of θ is sin^(N−2)θ. Define

I_m = ∫₀^π cos^m θ sin^(N−2)θ dθ.

Integrate cos θ sin^(N−2)θ, whose antiderivative is sin^(N−1)θ/(N−1), and differentiate cos^(m−1)θ. The boundary terms vanish, and

I_m = [(m−1)/(N−1)] ∫₀^π cos^(m−2)θ sin^N θ dθ = [(m−1)/(N−1)] (I_(m−2) − I_m),

where sin²θ = 1 − cos²θ was used. Solving for I_m,

I_m = [(m−1)/(N+m−2)] I_(m−2).

Thus ⟨u₁²⟩ = I₂/I₀ = 1/N, as normalization demands, and ⟨u₁⁴⟩ = I₄/I₀ = [3/(N+2)]·(1/N), as before.

**Exact solution: the complex average**

Now let each g_i be complex, with independent real and imaginary parts of variance 1/2, so that ⟨|g_i|²⟩ = 1. The density is proportional to exp(−r²), with r² = Σ_i |g_i|². For one component, s = |g_i|² has the density e^(−s): the area element of the complex plane is proportional to |g| d|g| = ds/2. Therefore

⟨|g_i|^(2m)⟩ = ∫₀^∞ s^m e^(−s) ds = m!,

and in particular ⟨|g_i|⁴⟩ = 2. The vector has 2N real components, so the radial weight is r^(2N−1)e^(−r²). Integration by parts gives

⟨r^(k+2)⟩ = (N + k/2)⟨r^k⟩,

hence ⟨r²⟩ = N and ⟨r⁴⟩ = N(N+1). Length and direction are again independent, and

⟨P⟩ = N·2/[N(N+1)] = 2/(N+1) (GUE).

**Comparison of estimate and exact result**

At N = 1 both exact results equal 1, as they must. The error of the estimate relative to the exact value is

(3/N)/[3/(N+2)] − 1 = 2/N (real),

(2/N)/[2/(N+1)] − 1 = 1/N (complex).

The estimate is too large because independent Gaussian variables let the total length fluctuate. A vector that happens to be long contributes strongly to the fourth power, and unit length removes this contribution.

For N = 6 the real estimate is 0.500 and the exact value 0.375; the complex values are 0.333 and 0.286. Diagonalizing 20 000 sampled matrices of each ensemble gave means of 0.3748 and 0.2858, in agreement with the exact results and far from the estimates. For N = 729 the estimates are high by only 0.27% and 0.14%.

The ratio of the two means is

⟨P⟩_GOE/⟨P⟩_GUE = 3(N+1)/[2(N+2)],

which rises from 1 at N = 1 towards 3/2. In a large ergodic system without spin-orbit mixing, breaking time-reversal symmetry thus lowers the mean IPR by one third.

**The spread of a single state**

Squaring P gives N terms with equal sites and N(N−1) with different sites:

⟨P²⟩ = N⟨u₁⁸⟩ + N(N−1)⟨u₁⁴u₂⁴⟩.

In the real case the Gaussian averages are ⟨g₁⁸⟩ = 105 and ⟨g₁⁴g₂⁴⟩ = 3·3 = 9. The radial recursion gives ⟨r⁸⟩ = N(N+2)(N+4)(N+6). Dividing by it,

⟨P²⟩ = [105 + 9(N−1)]/[(N+2)(N+4)(N+6)] = (9N+96)/[(N+2)(N+4)(N+6)].

The relative variance is ⟨P²⟩/⟨P⟩² − 1. Dividing by 9/(N+2)² and using a common denominator,

var(P)/⟨P⟩² = [(N+2)(N+32/3) − (N+4)(N+6)]/[(N+4)(N+6)].

The numerator is N² + 38N/3 + 64/3 − N² − 10N − 24 = 8(N−1)/3, so

var(P)/⟨P⟩² = 8(N−1)/[3(N+4)(N+6)] (GOE).

In the complex case the averages are 4! = 24 and 2·2 = 4, and ⟨r⁸⟩ = N(N+1)(N+2)(N+3). Then ⟨P²⟩ = (4N+20)/[(N+1)(N+2)(N+3)], and

var(P)/⟨P⟩² = [(N+1)(N+5) − (N+2)(N+3)]/[(N+2)(N+3)] = (N−1)/[(N+2)(N+3)] (GUE).

Both vanish at N = 1, where P cannot vary. For large N the relative standard deviations are √(8/(3N)) and 1/√N. At N = 729 they are 6.0% and 3.7%, so in these ensembles one large state already lies close to the mean. The lattice treated below scatters more: at 729 sites the spread of single states is about 6.5% and 4.6% at mid-band, and near the Fermi level it is about 24% at 9³ sites and 12% at 12³ and 16³ sites.

**A third case: strong spin-orbit coupling**

If spin is mixed strongly but time reversal is kept, each site carries two complex amplitudes a_i and b_i, and the levels come in Kramers pairs. The partner of (a, b) is (−b*, a*). A combination with coefficients α and β has the site density

|αa_i − βb_i*|² + |αb_i + βa_i*|² = (|α|² + |β|²)(|a_i|² + |b_i|²),

because the two cross terms, ∓2Re(αβ* a_i b_i), cancel. The density is thus the same for every normalized state of the pair.

The Gaussian symplectic ensemble is invariant under unitary symplectic rotations. These carry any unit vector of 2N complex components into any other, so the eigenvector is uniform on that sphere. For Gaussian amplitudes,

⟨(|a|² + |b|²)²⟩ = 2 + 2·1·1 + 2 = 6.

The fourth radial moment follows from the complex result with N replaced by 2N and equals 2N(2N+1). Hence

⟨P⟩ = N·6/[2N(2N+1)] = 3/(2N+1).

For large N this is half the GOE value. If time reversal is then broken while the spin stays mixed, the vector is uniform on the same sphere of 2N complex components, so the mean remains 3/(2N+1): in this class a field does not lower the site IPR. The spread follows as before. The site density s = |a|² + |b|² has the density s e^(−s), so ⟨s⁴⟩ = 5! = 120 and ⟨s²⟩² = 36, while ⟨r⁸⟩ = 2N(2N+1)(2N+2)(2N+3). This gives var(P)/⟨P⟩² = 2(N−1)/[3(N+1)(2N+3)], a relative standard deviation of 1/√(3N) for large N. More independent parts per site make the density more even.

**A disordered lattice**

Real Hamiltonians are not full random matrices: electrons hop between neighbours. The results carry over where a state explores all N sites as a random vector would. A cubic lattice with one orbital per metal ion shows how well this works.

The parameters are round values in the rough regime of degenerate amorphous indium oxide: spacing a = 0.33 nm, effective mass m = 0.3 electron masses, and carrier density n = 5×10²⁰ cm⁻³. The hopping energy is t = ħ²/(2ma²) = 1.166 eV. Site energies are spread uniformly over a width W = 4 eV. This effective disorder stands for all scattering and is not a measured spread of levels.

Its size can be judged from the mobility. In a parabolic band the Fermi wave number is k_F = (3π²n)^(1/3) = 2.455 nm⁻¹ and the Fermi energy is 0.766 eV above the band bottom. A uniform spread has variance W²/12, and Fermi's golden rule (the Born approximation) gives the scattering rate

ħ/τ = 2π(W²/12)a³ν, ν = mk_F/(2π²ħ²),

where ν is the density of states per spin and volume. The mean free path is l = ħk_Fτ/m = 4.23 nm, and the mobility is eτ/m = 26 cm²/Vs. At the Fermi energy the density of states of the clean lattice exceeds the parabolic one by about 10%, so these transport values are estimates of that quality at best.

A periodic block of 9×9×9 = 729 sites, with an edge of 2.97 nm, was diagonalized numerically for six disorder samples without a field and six with one flux quantum h/e through it. Errors below are standard errors over the samples. The middle 146 states gave

N⟨P⟩ = 3.109 ± 0.008 without field (GOE: 2.992),

N⟨P⟩ = 2.107 ± 0.007 with field (GUE: 1.997).

The ratio is 1.476, against 1.498 from the formulas. In this block the symmetry class therefore sets the mid-band IPR to within about 4% and 6%. These states lie about 7 eV above the band bottom, far from the Fermi level, and widening the window to the middle 360 states raises the field-free value to about 3.23. The excess also depends on the cell: about 1% and 5% at 7³ sites, and about 4.5% and 6% in one sample of 11³ sites.

The remaining excess is real, since it is many standard errors wide. One possible source is unequal mean weight on different sites. If the density is w_i times a random factor, with w_i averaging to 1 over the sites, N⟨P⟩ is multiplied by the average of w_i², which is at least 1. A site whose energy lies far from that of the state would have a smaller w_i. This alone would raise both classes by the same factor if the field left w_i unchanged, whereas the relative excess is larger with the field. An incomplete passage to the unitary class could add to it. Both explanations are conjectures here.

**Where the formulas fail**

With W raised to 40 eV and no field, the middle states of one sample have N⟨P⟩ = 221, or P ≈ 0.30; other samples give about 0.35, at 9³ and at 11³ sites alike. Such a state occupies three to four sites, a number that does not grow with N. Localization thus removes the 1/N law itself.

A second failure appears at the Fermi level, near the band bottom. Two effects of opposite sign meet there. Nearly ballistic motion lowers N⟨P⟩: with W reduced to 0.5, 1 and 2 eV the states discussed below give about 2.6, 2.75 and 3.0. Unequal site weights raise it, and at W = 4 eV they prevail. The block holds 0.5 nm⁻³ × (2.97 nm)³/2 ≈ 7 occupied orbitals. The eight states around the seventh have N⟨P⟩ = 3.46 without field in these six samples and 3.58 ± 0.05 in twenty others, and small sets of samples range from about 3.5 to 3.7. It also depends on the cell. The seventh orbital closes a shell of the clean block (1 + 6 levels): the four states below the gap have N·P of about 2.8 to 3.3, and the four above it about 3.7 to 4.6. Blocks of 12³ to 18³ sites at the same filling give roughly 3.6 to 4.3 from a few samples each. In the 9³ block the mean free path of 4.23 nm exceeds the edge of 2.97 nm, so scattering mixes few plane waves; from 13³ sites upward the edge is the longer of the two. The participation number in momentum space, 1/Σ_k |c_k|⁴ for plane-wave amplitudes c_k, averages 8.3 for the eight states of the 9³ block and 119 at mid-band. Near the Fermi level it grows to about 12 at 12³ sites and about 30 at 16³.

The effect of few waves can be worked out. Leave out k = 0 and any wave vector equal to its own negative modulo the reciprocal lattice, for which the averages below do not hold, and write a real state as

u(r) = √(2/N) Σ_j A_j cos(k_j·r + φ_j), Σ_j A_j² = 1.

The site average of cos² is 1/2 and that of cos⁴ is 3/8. Take the phases φ_j as independent and random. Terms of the fourth power in which the cosines do not pair up then vanish on average, even where their wave vectors add to zero. P is N times the site average of u⁴, and u⁴ carries the factor 4/N², so

N·P = 4[(3/8)Σ_j A_j⁴ + 3·(1/4)Σ_(i≠j) A_i²A_j²].

Since Σ_(i≠j) A_i²A_j² = 1 − Σ_j A_j⁴, this becomes

N·P = 3 − (3/2)Σ_j A_j⁴.

Each cosine puts the weight A_j²/2 on k_j and on −k_j, so the participation number is n_k = 2/Σ_j A_j⁴, and

N·P = 3 − 3/n_k.

A single standing wave has n_k = 2 and N·P = 3/2. The uniform state k = 0 lies outside the formula: it has n_k = 1 and N·P = 1. The eight states above put less than 1% of their weight on it. With n_k = 8.3 the result is about 2.6. Few plane waves with random phases therefore lower the IPR and cannot explain a value of about 3.5, which is some 30 to 40% higher than 2.6. Unequal site weights account for much of this: near the band bottom, sites of low energy attract the electron. Sorted into eight bins by site energy, the lowest bin carries about twice the mean weight and the highest 0.4 to 0.5 of it, and the average of w² over the bins is 1.2 to 1.3 in blocks of 9³ to 16³ sites. The excess over the random-phase value in these blocks is 30 to 50%, so part of it is left unexplained here.

The formula also shows that the prefactor 3 does not need N independent components. It needs many plane waves with random phases, and their number may still be far below N.

**A patch of film**

Consider a patch of 100 nm × 100 nm and thickness 10 nm, assumed phase coherent at 4 K. It has

N = 10⁵ nm³/(0.33 nm)³ = 2.78×10⁶ sites.

The ideal mean IPR is 3/(N+2) = 1.08×10⁻⁶ without field and 2/(N+1) = 7.2×10⁻⁷ with time reversal broken. The ratio 3/2 between these two values was checked on the lattice only at mid-band, not at the Fermi level. The strong spin-orbit limit is 5.4×10⁻⁷. One flux quantum through the patch needs h/(eL²) = 0.41 T. Through the small block it would need 469 T, a field that served there only to change the symmetry class.

The Drude sheet resistance is 1/(neμ × thickness) = 477 Ω, a sheet conductance of 54 e²/h. Corrections from slow diffusion are expected to be of relative order e²/h divided by this conductance, about 2%, times a geometrical factor that grows with the logarithm of L/l. A sum over the diffusion modes of the patch puts this correction at roughly 6 to 11% without field, depending on the cutoff near the mean free path, and at half that with time reversal broken. The excess found near the Fermi level in the small blocks is larger. The part traced to site energies, a factor of 1.2 to 1.3, is local and does not shrink as the patch grows; it raises the zero-field value to about 1.3 to 1.4×10⁻⁶. If the whole excess of 30 to 50% is local, the value becomes about 1.4 to 1.6×10⁻⁶. The diffusion correction comes on top of either figure. These figures belong to the uniform spread of site energies. On the infinite lattice the coherent-potential approximation gives a local factor of 1.27 for it. At the same variance it gives 1.21 for two equally likely site energies, 1.06 for 10% repulsive sites and 2.8 for 10% attractive sites, and the last two also scatter at rates far from the Born value. The factor of a real film depends on what its disorder is.

The level spacing per spin is 0.020 meV, the Thouless energy ħD/L² (D = l²/(3τ)) is 0.088 meV, and kT at 4 K is 0.345 meV. A thermal measurement thus averages over many levels. The IPR is a property of each level only in the non-interacting model: the usual estimate of electron-electron dephasing in a film, ħ/τ_φ ≈ (kT/g) ln(g/2) with g = 54, gives about 0.02 meV, as large as the spacing, so single levels at 4 K are at best barely resolved.

Mobilities of some tens of cm²/Vs are typical of good amorphous indium oxide, as far as rough values go. The carrier density chosen suits a transparent electrode and is far above that of a usual transistor channel, where band-tail states matter more and localization may replace the 1/N law. The assumption most clearly broken in devices at room temperature is coherence over 100 nm. If the coherent length in the plane were 10 nm at the same thickness, N would fall a hundredfold and 3/N would rise to about 1×10⁻⁴. This is only a count of sites: in such a region the broadening ħD/L² of 8.8 meV exceeds the level spacing of 2.0 meV, so no single level with its own IPR is resolved. Interactions, the irregular atomic network and the film surfaces are left out.

Numerical values quoted here were computed with several short programs, and many of the lattice values rest on few disorder samples.
